\section*{Series-logarithm law for the field in a coaxial gate stack}

I number the boundaries of the stack outward, $r_1<r_2<\dots<r_{n+1}$. Layer $i$ fills $r_i<r<r_{i+1}$, has thickness $t_i=r_{i+1}-r_i$ and a constant absolute permittivity $\varepsilon_i=\kappa_i\varepsilon_0$, where $\kappa_i$ is the relative permittivity. The channel lies inside $r_1$, and a conducting gate lies outside $r_{n+1}$.

My premises are these. The layers are linear and isotropic. Neither the layers nor their interfaces hold free or trapped charge. The problem is static, and nothing depends on the angle or on the position along the axis.

The stack drop is
\begin{equation}
V=\phi(r_{n+1})-\phi(r_1),
\end{equation}
so it leaves out any potential difference inside the channel or the gate. I count the field as positive when it points towards the axis:
\begin{equation}
E(r)=\frac{d\phi}{dr},\qquad D(r)=\varepsilon(r)\,E(r).
\end{equation}
With $V>0$ the gate side is at the higher potential, and the force on an electron in the stack points outward, from channel to gate.

\subsection*{Problem 1. What stays constant across the layers?}

The charge inside $r_1$ is $-\lambda$ per unit length. Find $D(r)$ and $E_i(r)$, the jump of the field at an interface, and the charge on the gate face.

\paragraph{Solution.} I apply Gauss's law to a coaxial cylinder of radius $r$ and length $L$, with $r_1<r<r_{n+1}$. The potential depends on $r$ alone, so the field is radial and the end caps carry no flux. The outward component of the displacement is $-D$, because I count $D$ as positive inward. The layers hold no charge, so the enclosed charge is $-\lambda L$ at every such $r$:
\begin{equation}
-2\pi r L\,D(r)=-\lambda L .
\end{equation}
This gives
\begin{equation}
D(r)=\frac{\lambda}{2\pi r},\qquad E_i(r)=\frac{\lambda}{2\pi\varepsilon_i r}.
\label{eq:gauss}
\end{equation}
The product $rD$ is the same in all layers. At the interface $r_{i+1}$ the two sides share one value of $r$, and therefore
\begin{equation}
\frac{E_{i+1}(r_{i+1})}{E_i(r_{i+1})}=\frac{\varepsilon_i}{\varepsilon_{i+1}} .
\label{eq:jump}
\end{equation}
For the gate I move the cylinder into the conductor, where the static field vanishes. The enclosed charge is then zero, so the gate face carries $+\lambda$ per unit length.

\subsection*{Problem 2. The drop over one layer}

Find the potential drop $V_i$ over layer $i$ and its capacitance per unit length. Then bound the logarithm that appears by the layer thickness.

\paragraph{Solution.} I integrate the field of \eqref{eq:gauss} from the inner to the outer face:
\begin{equation}
V_i=\int_{r_i}^{r_{i+1}}\frac{\lambda}{2\pi\varepsilon_i r}\,dr
=\frac{\lambda}{2\pi}\,\frac{\ln(r_{i+1}/r_i)}{\varepsilon_i}.
\label{eq:drop}
\end{equation}
The capacitance per unit length of this layer is
\begin{equation}
C_i'=\frac{\lambda}{V_i}=\frac{2\pi\varepsilon_i}{\ln(r_{i+1}/r_i)} .
\end{equation}
For the bounds I use that $1/r$ lies strictly between $1/r_{i+1}$ and $1/r_i$ inside the layer. Integrating over the thickness $t_i$ yields
\begin{equation}
\frac{t_i}{r_{i+1}}<\ln\frac{r_{i+1}}{r_i}<\frac{t_i}{r_i}.
\label{eq:bounds}
\end{equation}

\subsection*{Problem 3. The whole stack}

Eliminate $\lambda$ in favour of the stack drop $V$. Obtain the capacitance per unit length $C'$, the field in each layer and the share of $V$ that each layer takes. Check the result against the stored energy.

\paragraph{Solution.} The potential is continuous, so the drops add. The same $\lambda$ stands in every term of \eqref{eq:drop}, and I take it out of the sum:
\begin{equation}
V=\sum_{i=1}^{n}V_i=\frac{\lambda S}{2\pi},\qquad
S=\sum_{i=1}^{n}\frac{\ln(r_{i+1}/r_i)}{\varepsilon_i}.
\label{eq:S}
\end{equation}
Since $\varepsilon_i$ is an absolute permittivity, $S$ has the unit m/F. The capacitance follows as
\begin{equation}
C'=\frac{\lambda}{V}=\frac{2\pi}{S}.
\label{eq:C}
\end{equation}
I put $\lambda=2\pi V/S$ into \eqref{eq:gauss} and reach the series-logarithm law
\begin{equation}
E_i(r)=\frac{V}{\varepsilon_i\,r\,S},\qquad r_i<r<r_{i+1}.
\label{eq:law}
\end{equation}
The share of layer $i$ in the stack drop is
\begin{equation}
w_i=\frac{V_i}{V}=\frac{\ln(r_{i+1}/r_i)}{\varepsilon_i S},\qquad \sum_{i=1}^{n} w_i=1 .
\label{eq:share}
\end{equation}
For the check I integrate the energy density $\tfrac12\varepsilon_iE_i^2$ over the cross-section:
\begin{equation}
W'=\sum_{i=1}^{n}\int_{r_i}^{r_{i+1}}\frac{\varepsilon_i}{2}\,
\frac{V^2}{\varepsilon_i^2r^2S^2}\,2\pi r\,dr
=\frac{\pi V^2}{S^2}\sum_{i=1}^{n}\frac{\ln(r_{i+1}/r_i)}{\varepsilon_i}
=\frac{\pi V^2}{S}.
\end{equation}
This equals $\tfrac12C'V^2$ with $C'$ from \eqref{eq:C}, so the field and the capacitance agree.

\subsection*{Problem 4. What does the curvature do?}

Compare the coaxial stack with a planar one that has the same thicknesses, permittivities and drop $V>0$. At which radius do the two fields agree? Where in the coaxial stack is the field largest?

\paragraph{Solution.} In the planar stack without charge, Gauss's law makes $D$ uniform. The drop is then $V=DP$ with $P=\sum_j t_j/\varepsilon_j$, and the field in layer $i$ is
\begin{equation}
E_i^{\mathrm{pl}}=\frac{V}{\varepsilon_iP}.
\end{equation}
I divide \eqref{eq:law} by this. The layer's permittivity cancels, and one function of radius serves the whole stack:
\begin{equation}
g(r)=\frac{E_i(r)}{E_i^{\mathrm{pl}}}=\frac{P}{rS}.
\label{eq:g}
\end{equation}
Next I divide \eqref{eq:bounds} by $\varepsilon_i$ and sum over the layers. Every $r_i$ is at least $r_1$ and every $r_{i+1}$ is at most $r_{n+1}$, so
\begin{equation}
\frac{P}{r_{n+1}}<S<\frac{P}{r_1}.
\label{eq:Sbounds}
\end{equation}
Hence $g(r_1)>1$ and $g(r_{n+1})<1$: curvature raises the field at the channel and lowers it at the gate. Because $g$ falls steadily with $r$, it passes through 1 at a single radius,
\begin{equation}
r_*=\frac{P}{S},\qquad r_1<r_*<r_{n+1}.
\label{eq:rstar}
\end{equation}
The bounds \eqref{eq:Sbounds} also give $r_1/r<g(r)<r_{n+1}/r$. If $r_1$ grows without limit at fixed thicknesses, both ends tend to 1 and the planar field returns.

For the largest field I note that $E_i$ falls with $r$ inside each layer. The maximum therefore sits at the inner face of the layer with the smallest product $\varepsilon_ir_i$. If no layer has a smaller permittivity than layer 1, this product is smallest for $i=1$, and the maximum lies at the channel surface.

\subsection*{Problem 5. Changing the permittivity of one layer}

In a stack of at least two layers, the permittivity of layer $k$ is changed at fixed geometry and fixed $V>0$. Find the response of the field in every layer, first for a small change and then for a finite one from $a$ to $b>a$.

\paragraph{Solution.} One term of $S$ contains $\varepsilon_k$, and with \eqref{eq:share}
\begin{equation}
\varepsilon_k\frac{\partial S}{\partial\varepsilon_k}
=-\frac{\ln(r_{k+1}/r_k)}{\varepsilon_k}=-w_kS .
\end{equation}
The logarithm of \eqref{eq:law} contains $-\ln\varepsilon_i-\ln S$, so
\begin{equation}
\frac{\partial\ln E_i}{\partial\ln\varepsilon_k}=w_k-\delta_{ik}.
\label{eq:sens}
\end{equation}
A higher $\varepsilon_k$ raises the field in every other layer with exponent $w_k$. In layer $k$ itself the exponent is $w_k-1<0$, so the field there falls.

For the finite change I write $S_a$ and $S_b$ for the two sums:
\begin{equation}
S_b=S_a-\left(\frac1a-\frac1b\right)\ln\frac{r_{k+1}}{r_k}.
\label{eq:finite}
\end{equation}
The fields change by the factors
\begin{equation}
\frac{E_i^{(b)}}{E_i^{(a)}}=\frac{S_a}{S_b}>1\quad(i\ne k),\qquad
\frac{E_k^{(b)}}{E_k^{(a)}}=\frac{a\,S_a}{b\,S_b}<1 .
\label{eq:factors}
\end{equation}
The second inequality holds because $bS_b-aS_a=(b-a)\sum_{j\neq k}\ln(r_{j+1}/r_j)/\varepsilon_j$ is positive.

\subsection*{Problem 6. An oxynitride-engineered tunnel layer}

A model cell has a channel of radius $r_1=20$ nm. Its tunnel layer consists of oxide, oxynitride and oxide, with thicknesses 1.5, 2.5 and 2 nm. A trap nitride of 6 nm and a blocking oxide of 7 nm follow. I assume the relative permittivities 3.9 for oxide, 5.5 for oxynitride and 7.5 for nitride. The trap layer is empty of charge, and the stack drop is $V=12$ V.

(a) Find $C'$ and the fields and drops in all layers. (b) Compare with the planar stack. (c) Find what the oxynitride changes against a tunnel layer of oxide alone with the same total thickness. (d) Find the stack drop that sets a field of 1 V/nm at the channel surface, for both tunnel layers.

\paragraph{Solution.} (a) I collect the geometry in a pure number,
\begin{equation}
s=\varepsilon_0S=\sum_{i=1}^{5}\frac{\ln(r_{i+1}/r_i)}{\kappa_i}=0.1375,
\end{equation}
so that
\begin{equation}
C'=\frac{2\pi\varepsilon_0}{s},\qquad E_i(r)=\frac{V}{\kappa_i\,r\,s}.
\end{equation}
The capacitance is 405 pF/m. The table lists the drop over each layer and the field at its inner and outer face.

\begin{center}
\begin{tabular}{lccccc}
Layer & $r_i$ (nm) & $r_{i+1}$ (nm) & $V_i$ (V) & $E_i(r_i)$ (V/nm) & $E_i(r_{i+1})$ (V/nm)\\
\hline
Inner oxide & 20 & 21.5 & 1.62 & 1.12 & 1.04\\
Oxynitride & 21.5 & 24 & 1.75 & 0.738 & 0.661\\
Outer oxide & 24 & 26 & 1.79 & 0.933 & 0.861\\
Trap nitride & 26 & 32 & 2.42 & 0.448 & 0.364\\
Blocking oxide & 32 & 39 & 4.43 & 0.699 & 0.574\\
\end{tabular}
\end{center}

Oxide has the lowest permittivity in this model, so by Problem 4 the largest field is the one at the channel surface, 1.12 V/nm. The three tunnel sublayers together take 5.16 V. The blocking oxide takes the largest drop of any single layer.

(b) From \eqref{eq:g} the field at the channel surface is 1.44 times the planar value, and the field at the gate face is 0.736 times the planar value. Here I use $P/S=\varepsilon_0P/s$. The two fields agree at $r_*=28.7$ nm, which lies inside the trap nitride.

(c) I apply \eqref{eq:finite} to layer 2, with $a$ the oxide value and $b$ the oxynitride value. With oxide in layer 2 the sum is $s_a=0.1457$. By \eqref{eq:factors} the oxynitride multiplies the field in the four other layers by
\begin{equation}
\frac{s_a}{s}=1.060,
\end{equation}
and its own field by $\kappa_1s_a/(\kappa_2s)=0.751$. At equal stack drop the field at the channel surface rises, while the field in the middle of the tunnel layer falls.

(d) I solve \eqref{eq:law} at $r=r_1$ for the drop that gives a chosen surface field $F$:
\begin{equation}
V_F=\kappa_1\,r_1\,s\,F .
\end{equation}
For $F=1$ V/nm the engineered stack needs 10.7 V. The stack with the all-oxide tunnel layer needs 11.4 V. The oxynitride thus lowers the required stack drop by 0.640 V in this model, at the same field on the channel surface.